# Quasi-steady growth of a diffusion-fed layer: the S/6 thickness error

## Definitions and conventions

A planar layer occupies $0<x<s(t)$. An oxidant enters at the outer surface $x=0$, diffuses through the layer with constant diffusivity $D$, and is bound at the sharp front $x=s(t)$. Beyond the front there is no free oxidant. Let $c(x,t)$ be the number of dissolved, mobile oxidant atoms per unit volume, and let $N$ be the number that the front binds per unit volume of new layer. The coordinate $x$ is fixed to the layer material, so there is no convective flux. The model is

$$c_t=D\,c_{xx},\qquad c(0,t)=c_0,\qquad c(s,t)=0,\tag{1}$$

$$-D\,c_x(s,t)=N\dot s,\qquad s(0)=0.\tag{2}$$

Subscripts denote partial derivatives and a dot denotes a time derivative. Equation (2) counts atoms. In a time $dt$ the front advances by $\dot s\,dt$ and binds $N\dot s\,dt$ atoms per unit area, and the diffusive flux must deliver them. No further term is needed for dissolved oxidant at the front, because $c$ vanishes there. This boundary value assumes that the binding reaction is fast and leaves a negligible residue.

The Stefan number is

$$S=\frac{c_0}{N},$$

the ratio of the surface concentration of mobile oxidant to the concentration of bound oxidant. The error studied here is measured relative to the true thickness $s$ of model (1)–(2):

$$\varepsilon=\frac{s_q-s}{s},$$

where $s_q$ is the quasi-steady thickness at the same time and with the same $D$, $c_0$ and $N$.

## The estimate

Diffusion across the layer takes a time of order $s^2/D$. The front flux is of order $Dc_0/s$, so $\dot s\sim SD/s$, and the layer thickens appreciably in a time $s/\dot s\sim s^2/(SD)$. The ratio of the first time to the second is $S$. When $S\ll1$, the profile has time to settle while the front hardly moves.

The quasi-steady approximation therefore drops $c_t$. Then $c_{xx}=0$, and the boundary values give the straight line $c=c_0(1-x/s)$, with slope $-c_0/s$. Equation (2) becomes

$$N\dot s=\frac{Dc_0}{s}\quad\Rightarrow\quad s\dot s=SD\quad\Rightarrow\quad s_q=\sqrt{2SDt}.\tag{3}$$

To find what has been lost, multiply the diffusion equation by $x$ and integrate over the layer. The moving upper limit contributes $s\,c(s,t)\,\dot s=0$, so

$$\frac{d}{dt}\int_0^s x\,c\,dx=D\int_0^s x\,c_{xx}\,dx
=D\big[x\,c_x\big]_0^s-D\int_0^s c_x\,dx .$$

The first term is $Ds\,c_x(s,t)=-Ns\dot s$, by (2). The second is $-D[c(s,t)-c(0,t)]=Dc_0$. Integrating in time from $s(0)=0$ gives

$$\frac{N s^2}{2}+\int_0^s x\,c\,dx=D c_0 t .\tag{4}$$

This balance holds for any $S$. The quasi-steady law is what remains when the integral is discarded. Since the integral is positive, the quasi-steady layer is too thick. Physically, part of the supply is spent on filling the layer with mobile oxidant, and each stored atom counts in proportion to the distance it has been carried.

For small $S$ the integral is itself a small correction, so the straight line is good enough to evaluate it:

$$\int_0^s x\,c_0\Big(1-\frac{x}{s}\Big)dx=c_0s^2\Big(\frac12-\frac13\Big)=\frac{c_0s^2}{6}.$$

Insert this in (4) and divide by $N/2$:

$$s^2\Big(1+\frac S3\Big)\approx 2SDt=s_q^2,\qquad
\varepsilon\approx\sqrt{1+\frac S3}-1\approx\frac S6 .\tag{5}$$

The factor $1/3$ is twice the first moment $1/6$, and the square root halves it.

## Why the choice of balance matters

One could instead count all the atoms that enter through the surface:

$$\frac{d}{dt}\Big(Ns+\int_0^s c\,dx\Big)=-D\,c_x(0,t).$$

With the straight line on both sides, the stored amount is $c_0s/2$ and the surface flux is $Dc_0/s$. This gives $(N+c_0/2)\,s\dot s=Dc_0$, hence $s^2=2SDt/(1+S/2)$. The correction is now too large. Relative to (5), the thickness is changed by the factor

$$\sqrt{\frac{1+S/3}{1+S/2}}\approx1+\frac S6-\frac S4=1-\frac{S}{12}.$$

The fault lies in the surface flux. It enters at zeroth order, so its own correction of order $S$ is needed, and the straight line does not supply it. To see this, write $c=c_0u(\xi)$ with $\xi=x/s$, for a profile that keeps its shape as the layer grows. Then $c_t=-c_0u'\xi\dot s/s$ and $c_{xx}=c_0u''/s^2$, so the diffusion equation becomes

$$u''+y\,\xi\,u'=0,\qquad y=\frac{s\dot s}{D},\qquad u(0)=1,\quad u(1)=0.\tag{6}$$

At lowest order $y=S$. Put $u=1-\xi+S u_1$. Since the leading slope is $-1$, equation (6) gives $u_1''=\xi$. With $u_1(0)=u_1(1)=0$,

$$u_1=\frac{\xi^3-\xi}{6},\qquad -u'(0)\approx1+\frac S6,\qquad -u'(1)\approx1-\frac S3 .\tag{7}$$

The profile sags below the straight line. It is steeper at the surface, where the flux must also supply the storage, and flatter at the front. Putting the corrected surface slope into the atom count gives $y(1+S/2)\approx S(1+S/6)$, so $y\approx S(1-S/3)$. This agrees with the front condition $y=-Su'(1)$ and with (5). The moment balance needs no gradient, so the straight line suffices there at first order.

## The controlled derivation

The exact solution confirms the estimate and supplies its next term. If $y$ is constant, $s\dot s=yD$ gives $s^2=2yDt$. Define $\lambda$ by $y=2\lambda^2$, so that

$$s=2\lambda\sqrt{Dt}.$$

Equation (6) is first order in $u'$, with solution $u'\propto e^{-y\xi^2/2}=e^{-\lambda^2\xi^2}$. Integrating and imposing both boundary values,

$$u(\xi)=1-\frac{\operatorname{erf}(\lambda\xi)}{\operatorname{erf}\lambda},\qquad
u'(1)=-\frac{2\lambda e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda}.$$

The front condition (2) reads $N\dot s=-Dc_0u'(1)/s$, or $y=-Su'(1)$. Therefore

$$2\lambda^2=S\,\frac{2\lambda e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda}
\quad\Rightarrow\quad
\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=S .\tag{8}$$

The left side rises steadily from zero to infinity for $\lambda>0$, so each $S>0$ has one positive root. The constant-$y$ form is therefore consistent.

For the expansion, let $F(\lambda)=e^{\lambda^2}\operatorname{erf}\lambda$. Differentiation gives

$$F'=2\lambda F+\frac{2}{\sqrt\pi}.$$

Insert the odd series $F=\sum_{n\ge0}a_n\lambda^{2n+1}$. The constant terms give $a_0=2/\sqrt\pi$, and the coefficient of $\lambda^{2n}$ gives $(2n+1)a_n=2a_{n-1}$. Hence

$$a_n=\frac{2}{\sqrt\pi}\,\frac{2^n}{(2n+1)!!},\qquad (2n+1)!!=1\cdot3\cdot5\cdots(2n+1).$$

Multiplying by $\sqrt\pi\lambda$ and using $2^{n+1}\lambda^{2n+2}=y^{n+1}$,

$$S=\sum_{n\ge0}\frac{y^{n+1}}{(2n+1)!!}=y+\frac{y^2}{3}+\frac{y^3}{15}+\cdots .\tag{9}$$

To invert, set $y=S+bS^2+dS^3+\cdots$. Then $y^2=S^2+2bS^3+\cdots$ and $y^3=S^3+\cdots$. Equating powers in (9),

$$b+\frac13=0,\qquad d+\frac{2b}{3}+\frac1{15}=0,$$

so $b=-1/3$ and $d=2/9-1/15=7/45$.

Since $s_q^2=2SDt$ and $s^2=2yDt$, the squared thickness ratio is $S/y$. From (9),

$$\frac Sy=1+\frac y3+\frac{y^2}{15}+\cdots
=1+\frac S3-\frac{S^2}{9}+\frac{S^2}{15}+\cdots
=1+\frac S3-\frac{2S^2}{45}+\cdots .$$

With $\sqrt{1+q}=1+q/2-q^2/8+\cdots$, the second-order term is $-S^2/45-S^2/72=-13S^2/360$. Thus

$$\boxed{\;\varepsilon=\frac S6-\frac{13}{360}S^2+O(S^3)\;}\tag{10}$$

If the error is quoted relative to $s_q$ instead, it is $\varepsilon/(1+\varepsilon)=S/6-23S^2/360+O(S^3)$. The leading term is the same.

The moment balance gives the second term independently. With $m=\int_0^1\xi u\,d\xi$, equation (4) reads $s_q^2/s^2=1+2Sm$. The profile (7) gives

$$m=\frac16+\frac S6\Big(\frac15-\frac13\Big)=\frac16-\frac{S}{45},$$

and so $1+2Sm=1+S/3-2S^2/45$, as above. The second-order term has two sources: the sag of the profile and the curvature of the square root.

## Bounds, and where S/6 ceases to be accurate

An expansion does not say how large $S$ may be, but (9) also yields bounds for every $S>0$. Write $g=S/y=\sum_n b_ny^n$ with $b_n=1/(2n+1)!!$. For $n\ge1$, $b_n=b_{n-1}/(2n+1)\le b_{n-1}/3$, with strict inequality from $n=2$. Therefore

$$g<1+\frac13\sum_{n\ge1}b_{n-1}y^n=1+\frac{yg}{3}=1+\frac S3 .$$

It follows that $y=S/g>3S/(3+S)$. Keeping two terms of the positive series gives $g>1+y/3>1+S/(3+S)$. Taking square roots,

$$\sqrt{1+\frac{S}{3+S}}-1<\varepsilon<\sqrt{1+\frac S3}-1<\frac S6 .\tag{11}$$

The estimate $S/6$ thus lies above the actual error at every $S$. The roots of (8) show how fast the two separate:

| $S$ | $\varepsilon$ (%) | $S/6$ (%) |
|---|---|---|
| 0.01 | 0.166 | 0.167 |
| 0.1 | 1.632 | 1.667 |
| 0.2 | 3.199 | 3.333 |
| 0.5 | 7.576 | 8.333 |
| 1.0 | 14.038 | 16.667 |

At $S=1$ the rule is high by 2.6 percentage points, while two terms of (10) give 13.1%, which is low by 1.0 point. For $S\gg1$ the expansion is of no use. There $\operatorname{erf}\lambda\to1$ and (8) becomes $\lambda^2\approx\ln[S/(\sqrt\pi\lambda)]$. The true thickness then grows only as the square root of a logarithm of $S$, while $s_q$ grows as $\sqrt S$.

## A layer that is already present

Suppose growth starts from thickness $s_0$. The quasi-steady law is now $s_q^2=s_0^2+2SDt$, and the moment balance contains differences from the initial state:

$$\frac N2(s^2-s_0^2)+M(t)-M(0)=Dc_0t,\qquad M=\int_0^sx\,c\,dx .$$

If the old layer already carries a linear profile, the profile stays linear up to terms of order $S$. Then $M(t)-M(0)\approx c_0(s^2-s_0^2)/6$, and $s_q^2-s^2\approx(S/3)(s^2-s_0^2)$. To leading order,

$$\varepsilon\approx\frac S6\Big(1-\frac{s_0^2}{s^2}\Big).$$

The error starts at zero and approaches $S/6$ once the layer has grown well beyond $s_0$. The sag of the profile, neglected here, lowers $\varepsilon$ by about $S^2/45$ once it has developed, so the formula is accurate in relative terms only when $1-s_0^2/s^2\gg 2S/15$. If the old layer is initially empty of mobile oxidant, $M(0)=0$. Once the filling time $s_0^2/D$ has passed, $s_q^2-s^2\approx Ss^2/3$, and the full $S/6$ applies. For $S\ll1$ this happens while $s$ is still close to $s_0$, because $s_q^2$ grows by only $2Ss_0^2$ in one filling time.

The similarity solution should be reached at late times whatever the start. The test below uses a third, partly filled initial profile. A numerical solution of the moving-boundary problem, with 100 intervals across the layer and an initial profile $c_0(1-x/s_0)^3$, gives a late-time $s/\sqrt{Dt}=0.61285$ at $S=0.2$. The root of (8) gives the same value of $2\lambda$ to the digits shown.

## A worked case: internal oxidation of a silver alloy

Take a dilute silver–aluminium alloy at 1073 K in 760 Torr of oxygen. Oxygen dissolves in the silver, diffuses inward and is bound as oxide particles on aluminium. The layer is the oxidized zone, still mostly silver. Rough typical parameters are a surface oxygen content of $3\times10^{-4}$ atoms per silver atom and $D=2\times10^{-5}\ \mathrm{cm^2/s}$. The aluminium content is chosen as $1\times10^{-3}$ per silver atom, with 1.5 oxygen atoms bound per aluminium atom as in $\mathrm{Al_2O_3}$. Then

$$S=\frac{3\times10^{-4}}{1.5\times10^{-3}}=0.20 .$$

After 300 s, $Dt=6.0\times10^{-3}\ \mathrm{cm^2}$, and

$$s_q=\sqrt{2(0.20)(6.0\times10^{-3})}\ \mathrm{cm}=489.9\ \mathrm{\mu m}.$$

Equation (8) has the root $\lambda=0.30642$, so $s=2\lambda\sqrt{Dt}=474.7\ \mathrm{\mu m}$. The tenths serve to compare the formulas; the rough inputs do not fix the real depth so finely. The plate must be thicker than twice this depth, so that the fronts from its two faces have not met.

The overestimate is 15.2 µm, or 3.20% of the true model thickness. The rule $S/6$ gives 3.33%, the two-term series 3.19%, and the bounds (11) are 3.08% and 3.28%. The moment-corrected formula (5) gives 474.3 µm. It is slightly low because the straight line overstates the stored moment: the actual $m$ is 0.1625, against 0.1667. The surface-flux variant gives 467.1 µm, which is 1.6% too thin, close to $S/12=1.7\%$. The surface gradient is 1.031 times the linear one, as (7) leads one to expect.

The error doubles when the formula is used for times or diffusivities. At a fixed depth, the true time is $S/y=1.065$ times the quasi-steady time. Conversely, a diffusivity inferred from a given depth and time by $D=s^2/(2St)$, with $S$ known, comes out as $1/1.065=0.94$ of its true value, about 6% low.

## Comparison with what the model neglects

The percentages below are changes of thickness relative to the exact Stefan result, with the other parameters held fixed unless stated.

**Bound oxygen per aluminium atom.** Small oxide clusters in silver can hold more oxygen than the bulk oxide formula implies. With a trial value of 2 instead of 1.5, $S$ falls to 0.15 and the layer is 12.7% thinner. Of the effects sized here, this is the one that exceeds the quasi-steady error, provided the surface reaction is fast enough (see below). The value 2 illustrates the sensitivity and is not a prediction for this alloy.

**Temperature.** Both $D$ and the dissolved oxygen content are thermally activated, with energies of roughly 0.5 eV each. Since $s$ varies nearly as $\sqrt{SD}$, a rise of 5 K thickens the layer by 2.5%, comparable to the quasi-steady error.

**Aluminium motion.** Let aluminium diffuse toward the front with diffusivity $D_{\rm Al}$, and let $b_0$ be its concentration far away. Ahead of the front its concentration is

$$b=b_0\Big[1-\frac{\operatorname{erfc}\big(x/2\sqrt{D_{\rm Al}t}\big)}{\operatorname{erfc}z}\Big],\qquad z=\lambda\sqrt{D/D_{\rm Al}},$$

which vanishes at $x=s$. The aluminium flux into the front is

$$D_{\rm Al}b_x(s,t)=b_0\sqrt{\frac{D_{\rm Al}}{\pi t}}\,\frac{e^{-z^2}}{\operatorname{erfc}z}.$$

For large $z$, $\operatorname{erfc}z\approx e^{-z^2}(1-1/2z^2)/(z\sqrt\pi)$. The flux becomes $b_0\lambda\sqrt{D/t}\,(1+1/2z^2)=b_0\dot s\,(1+1/2z^2)$. Thus $N$ is effectively raised by the fraction $1/2z^2$. Because $s\propto\sqrt S$ at leading order, the relative thickness change is

$$-\frac{1}{4z^2}=-\frac{D_{\rm Al}}{4\lambda^2D}.$$

With a rough $D_{\rm Al}=1\times10^{-9}\ \mathrm{cm^2/s}$ this is $-0.013\%$, which is negligible. The full two-diffusant solution agrees to that accuracy.

**Obstruction and residual oxygen.** With about 1.25 silver-atom volumes of oxide per aluminium atom, the oxide fraction is $f=1.25\times10^{-3}$. For impermeable spheres, Maxwell's formula multiplies the flux by $2(1-f)/(2+f)\approx1-3f/2$, which changes the thickness by $-3f/4$, or $-0.09\%$. For the residue at the front, a rough formation free energy of $-13.5$ eV per $\mathrm{Al_2O_3}$, with half the aluminium still dissolved and treated as ideal, gives an equilibrium oxygen content near $10^{-19}$ of the surface value. The condition $c(s,t)=0$ is safe if equilibrium is reached there.

**Surface reaction.** The model assumes that the gas holds the surface at $c_0$. At 300 s the layer takes up $j=7.3\times10^{15}$ oxygen atoms per $\mathrm{cm^2\,s}$, while $J=1.44\times10^{23}$ oxygen molecules per $\mathrm{cm^2\,s}$ strike the surface. Let a fraction $\alpha$ of them react. Desorption of molecules needs pairs of atoms, so it scales as the square of the surface concentration, and the net uptake is $2\alpha J[1-(c_s/c_0)^2]\approx4\alpha J\delta$ for a small relative deficit $\delta$ of the actual surface concentration $c_s$. A deficit of 1% corresponds to

$$\alpha=\frac{7.3\times10^{15}}{4(1.44\times10^{23})(0.01)}\approx1.3\times10^{-6}.$$

A surface with a larger $\alpha$ keeps the deficit below 1% at this time; the actual $\alpha$ of the alloy surface is not established here. Since the uptake varies as $1/s$, the deficit has the form $\delta=L/s$ with a constant length $L$. The quasi-steady law becomes $s^2/2+Ls\approx SDt$, so the layer is thinner by about the fraction $\delta$ itself. For $\alpha$ below about $4\times10^{-7}$ this loss exceeds the quasi-steady error. Earlier, the uptake is larger in proportion to $t^{-1/2}$, and the demand on $\alpha$ rises with it.

The aluminium content was chosen low to make $S$ visible. At fixed oxygen solubility, $S$ falls in inverse proportion to the solute content, and the quasi-steady error falls with it. The aluminium-motion and obstruction corrections grow at the same time, and at high enough solute content an external oxide scale forms and the model no longer applies. Thermal oxidation of silicon lies at the far end of this range. With roughly $5\times10^{16}$ dissolved and $2.2\times10^{22}$ bound oxygen molecules per $\mathrm{cm^3}$ of oxide, $S\approx2.3\times10^{-6}$ and $S/6\approx4\times10^{-7}$. Storage in the oxide is then irrelevant to the thickness. For thin oxides the finite reaction rate at the silicon interface matters instead, and it breaks the condition $c(s,t)=0$ rather than the quasi-steady assumption. In dry oxygen the first few tens of nanometres grow faster than even this extended model describes.

The input values used in this comparison are set in the program.

## Values computed for the example and the checks

```
SERIES AND SIMULATION
eps/S at S=1e-4: 0.166663 (1/6=0.166667)
second coefficient: -0.036110 (-13/360=-0.036111)
flux-balance variant, error/S: -0.08333
S=0.05: simulated s/sqrt(Dt)=0.31364, exact 0.31364, eps=0.824 %
S=0.2: simulated s/sqrt(Dt)=0.61285, exact 0.61285, eps=3.199 %
S=1.0: simulated s/sqrt(Dt)=1.24013, exact 1.24013, eps=14.038 %
S=0.01: exact eps=0.166 %, S/6=0.167 %
S=0.05: exact eps=0.824 %, S/6=0.833 %
S=0.1: exact eps=1.632 %, S/6=1.667 %
S=0.2: exact eps=3.199 %, S/6=3.333 %
S=0.5: exact eps=7.576 %, S/6=8.333 %
S=1.0: exact eps=14.038 %, S/6=16.667 %
EXAMPLE: Ag-Al, rough parameters
T=1073 K, O2 pressure=760 Torr, time=300 s
O fraction=3.0e-04, Al fraction=1.0e-03, O per Al=1.5
D=2.0e-05 cm2/s, Stefan number S=0.200, lambda=0.30642
quasi-steady thickness: 489.9 um
exact Stefan thickness: 474.7 um
difference: 15.2 um
relative overestimate: 3.20 %
S/6: 3.33 %
two-term series: 3.19 %
lower bound: 3.08 %
upper bound: 3.28 %
moment-corrected thickness: 474.3 um
flux-balance variant thickness: 467.1 um
true time / quasi-steady time, same depth: 1.0650
dissolved / bound oxygen in layer: 0.0984
first moment / (c0 s^2): 0.16253 (linear 0.16667)
surface gradient / linear gradient: 1.0314
NEGLECTED EFFECTS (relative change of thickness)
Al diffusion, D_Al=1e-09 cm2/s: -0.0125 % (estimate -0.0133 %)
O per Al=2.0, S=0.150: -12.7 %
5 K hotter, energies 0.5 and 0.5 eV: 2.46 %
oxide volume fraction 1.25e-03, obstruction: -0.094 %
Al2O3 free energy -13.5 eV: front/surface O=1e-19
silver atom density: 5.6e+22 cm-3, c0=1.68e+19 cm-3
oxygen atom flux at surface: 7.30e+15 cm-2 s-1
O2 impingement: 1.44e+23 cm-2 s-1
reaction probability for 1 % deficit: 1.3e-06
contrast, O2 in SiO2: S=2.3e-06, S/6=3.8e-07
```
